**Initial slope of the reduced pair distribution function of amorphous HfO2**

Below the shortest interatomic distance, G(r) = 4πr[ρ(r) − ρ0] is the line −4πρ0r, where ρ(r) is the mean density of other atoms at distance r from an atom and ρ0 is the number density of all atoms. For a mass density of 9.6 g/cm³ the output gives ρ0 = 0.0824 Å⁻³ and a slope of −1.035 Å⁻³. The program packs 324 atoms at random in a periodic box, sums G(r) from their scattering amplitudes, and asserts that the fitted slope agrees with −4πρ0 within 1% for three sets of scattering strengths. It also asserts that restoring the forward scattering term removes the line, that the line fails at 2.0 Å, and that the slope grows by 10³ when lengths are given in nanometres. Further assertions cover the small-Q estimate of missing data, the smaller ripple at the higher Q cutoff, and the recovery of the mass density within 1%. The output shows slopes between −1.029 and −1.032 Å⁻³ for the packed model, with the small differences explained by the finite number of atoms. The packing is a disordered arrangement without realistic bonding, and the scattering strengths are held constant in Q.

## Verification by program

```python
# Result under test: below the shortest interatomic distance the reduced pair
# distribution function G(r) = 4 pi r [rho(r) - rho0] is the line -4 pi rho0 r,
# with rho0 = 3 * mass_density * N_A / M the number density of atoms in HfO2.
# G has the unit 1/A^2, so its slope has the unit 1/A^3.
# Independent road: a random packing of Hf and O atoms in a periodic box, its
# scattering amplitudes at reciprocal vectors, and G(r) summed from them.
# Q: wave number; S(Q): structure factor; b: scattering strength of an element.
import numpy as np
from scipy import constants
from scipy.integrate import quad
from scipy.optimize import minimize

MASS_HF, MASS_O = 178.49, 15.999      # g/mol
DENSITY = 9.6                         # g/cm^3
CM3_IN_A3 = 1e24


def atom_density(mass_density, oxygen_per_hf=2.0):
    """Atoms per cubic angstrom."""
    molar_mass = MASS_HF + oxygen_per_hf * MASS_O
    units = mass_density * constants.N_A / molar_mass / CM3_IN_A3
    return (1.0 + oxygen_per_hf) * units


molar_mass = MASS_HF + 2 * MASS_O
rho0 = atom_density(DENSITY)
slope_formula = -4 * np.pi * rho0

# Box volume from the total mass of the atoms it holds.
N_HF, N_O = 108, 216
N_ATOMS = N_HF + N_O
mass_grams = (N_HF * MASS_HF + N_O * MASS_O) * constants.atomic_mass * 1e3
edge = (mass_grams / DENSITY * CM3_IN_A3) ** (1 / 3)

# Soft repulsion acts below these distances (angstrom).
contact = np.full((N_ATOMS, N_ATOMS), 2.0)
contact[:N_HF, :N_HF] = 3.1
contact[N_HF:, N_HF:] = 2.4
np.fill_diagonal(contact, 0.0)


def distances(positions):
    delta = positions[:, None, :] - positions[None, :, :]
    delta -= edge * np.round(delta / edge)
    dist = np.sqrt(np.sum(delta**2, axis=2))
    np.fill_diagonal(dist, 1e3)
    return delta, dist


def repulsion(flat):
    delta, dist = distances(flat.reshape(-1, 3))
    overlap = np.clip(contact - dist, 0.0, None)
    gradient = -np.einsum('ij,ijk->ik', overlap / dist, delta)
    return 0.25 * np.sum(overlap**2), gradient.ravel()


rng = np.random.default_rng(7)
start = rng.uniform(0, edge, 3 * N_ATOMS)
packed = minimize(repulsion, start, jac=True, method='L-BFGS-B',
                  options={'maxiter': 300})
atoms = packed.x.reshape(-1, 3)
shortest = distances(atoms)[1].min()
assert shortest > 1.6

# Scattering power summed over reciprocal vectors of equal length.
N_MAX = 64
index = np.arange(-N_MAX, N_MAX + 1)
phase = np.exp(2j * np.pi / edge * atoms[:, :, None] * index)
plane = index[:, None]**2 + index[None, :]**2
size = N_MAX**2 + 1
shell_count = np.zeros(size)
power_hh, power_oo, power_ho = np.zeros(size), np.zeros(size), np.zeros(size)
for nx in range(N_MAX + 1):
    layer = phase[:, 0, nx + N_MAX][:, None] * phase[:, 1, :]
    amp_h = layer[:N_HF].T @ phase[:N_HF, 2, :]
    amp_o = layer[N_HF:].T @ phase[N_HF:, 2, :]
    n2 = plane + nx**2
    inside = n2 < size
    shell = n2[inside]
    copies = 1.0 if nx == 0 else 2.0      # vectors with -nx are equivalent
    for total, values in ((shell_count, np.ones(n2.shape)),
                          (power_hh, np.abs(amp_h)**2),
                          (power_oo, np.abs(amp_o)**2),
                          (power_ho, (amp_h * amp_o.conj()).real)):
        total += copies * np.bincount(shell, values[inside], minlength=size)


def strength_ratio(b_hf, b_o):
    """Mean square over squared mean of the scattering strength."""
    return ((b_hf**2 + 2 * b_o**2) / 3) / ((b_hf + 2 * b_o) / 3)**2


def pair_function(r, b_hf, b_o, width, box=edge, q_cut=np.inf):
    """G(r) from all reciprocal vectors except the forward one."""
    q = 2 * np.pi / box * np.sqrt(np.arange(size))
    mean_b = (b_hf + 2 * b_o) / 3
    power = b_hf**2 * power_hh + b_o**2 * power_oo + 2 * b_hf * b_o * power_ho
    s_minus_1 = (power / (N_ATOMS * mean_b**2)
                 - shell_count * strength_ratio(b_hf, b_o))
    s_minus_1 = s_minus_1 * np.exp(-(q * width)**2 / 2) * (q <= q_cut)
    s_minus_1[0] = 0.0
    waves = np.sinc(np.outer(r, q) / np.pi)
    return 4 * np.pi * r / box**3 * (waves @ s_minus_1)


def slope_through_origin(r, g):
    return np.sum(r * g) / np.sum(r * r)


r_small = np.linspace(0.2, 0.8, 31)
WIDTH = 0.2                               # numerical peak broadening, angstrom
strengths = {'atomic numbers (72, 8)': (72.0, 8.0),
             'equal (1, 1)': (1.0, 1.0),
             'oxygen only (0, 1)': (0.0, 1.0)}
slopes = {}
for name, (b_hf, b_o) in strengths.items():
    g_small = pair_function(r_small, b_hf, b_o, WIDTH)
    slopes[name] = slope_through_origin(r_small, g_small)
    # A box of N atoms shifts the slope by a fraction strength_ratio/N < 0.7 %.
    assert abs(slopes[name] / slope_formula - 1) < 0.01
    # Restoring the forward term must remove the line.
    forward = 4 * np.pi * (N_ATOMS - strength_ratio(b_hf, b_o)) / edge**3
    assert abs(slopes[name] + forward) < 2e-3

# The line fails at bond distances.
g_bond = pair_function(np.array([2.0]), 72.0, 8.0, WIDTH)[0]
assert g_bond - slope_formula * 2.0 > 0.5

# Unit: in nanometres the slope grows by 10^3, not by 10^2.
g_nm = pair_function(r_small / 10, 72.0, 8.0, WIDTH / 10, box=edge / 10)
slope_nm = slope_through_origin(r_small / 10, g_nm)
unit_ratio = slope_nm / slopes['atomic numbers (72, 8)']
assert abs(unit_ratio - 1000) < 1e-3

# Effects left out of the simple estimate.
DENSITY_ERROR = 0.3
density_shift = -4 * np.pi * atom_density(DENSITY + DENSITY_ERROR) - slope_formula
slope_deficient = -4 * np.pi * atom_density(DENSITY, 1.9)
Q_MIN, R_TEST = 0.5, 0.5
missing = quad(lambda q: q * np.sin(q * R_TEST), 0, Q_MIN)[0]
low_q_shift = 2 / np.pi * missing / R_TEST
assert abs(low_q_shift / (2 * Q_MIN**3 / (3 * np.pi)) - 1) < 0.01

r_fit = np.linspace(0.2, 1.3, 111)
THERMAL_WIDTH = 0.1
cut_results = {}
for q_cut in (12.0, 20.0):
    g_cut = pair_function(r_fit, 72.0, 8.0, THERMAL_WIDTH, q_cut=q_cut)
    fitted = slope_through_origin(r_fit, g_cut)
    ripple = np.sqrt(np.mean((g_cut - fitted * r_fit)**2))
    cut_results[q_cut] = (fitted, ripple)
assert cut_results[12.0][1] > cut_results[20.0][1]

recovered = (-slopes['equal (1, 1)'] / (4 * np.pi) / 3 * molar_mass
             / constants.N_A * CM3_IN_A3)
assert abs(recovered / DENSITY - 1) < 0.01
assert abs(slope_formula + 1.04) < 0.005

print(f'Mass density: {DENSITY:.1f} g/cm^3')
print(f'Molar masses Hf, O: {MASS_HF:.2f}, {MASS_O:.3f} g/mol')
print(f'Molar mass HfO2: {molar_mass:.3f} g/mol')
print(f'Avogadro constant: {constants.N_A:.5e} 1/mol')
print(f'Formula units: {rho0 / 3 * CM3_IN_A3:.4e} 1/cm^3')
print(f'Formula units: {rho0 / 3:.5f} 1/A^3')
print(f'Atomic density rho0: {rho0:.5f} 1/A^3')
print(f'Slope -4 pi rho0: {slope_formula:.4f} 1/A^3')
print(f'Slope in nanometres: {slope_formula * 1000:.1f} 1/nm^3')
print(f'G on the line at r = 1 A: {slope_formula * 1.0:.4f} 1/A^2')
print(f'Wrong slope from formula units: {slope_formula / 3:.4f} 1/A^3')
print(f'Packed model: {N_HF} Hf and {N_O} O atoms')
print(f'Packed model, box edge: {edge:.3f} A')
print(f'Packed model, shortest distance: {shortest:.3f} A')
print(f'Fit range: {r_small[0]:.1f} to {r_small[-1]:.1f} A')
print(f'Numerical peak broadening: {WIDTH:.1f} A')
for name, value in slopes.items():
    print(f'Model slope, strengths {name}: {value:.4f} 1/A^3')
for name, pair in strengths.items():
    percent = 100 * strength_ratio(*pair) / N_ATOMS
    print(f'Finite-box shift, {name}: {percent:.2f} %')
print(f'Model G at r = 2.0 A (atomic numbers): {g_bond:.2f} 1/A^2')
print(f'Line at r = 2.0 A: {slope_formula * 2:.2f} 1/A^2')
print(f'Slope ratio, nm to angstrom: {unit_ratio:.1f}')
print(f'Density recovered from equal-strength slope: {recovered:.2f} g/cm^3')
print(f'Slope change for +{DENSITY_ERROR} g/cm^3: {density_shift:.4f} 1/A^3')
print(f'Relative change: {100 * density_shift / slope_formula:.1f} %')
print(f'Slope for HfO1.9, same mass density: {slope_deficient:.4f} 1/A^3')
print(f'Relative change: {100 * (slope_deficient / slope_formula - 1):.1f} %')
print(f'Slope shift, no data below {Q_MIN} 1/A: +{low_q_shift:.4f} 1/A^3')
print(f'Relative size: {100 * low_q_shift / abs(slope_formula):.1f} %')
print(f'Assumed thermal peak broadening: {THERMAL_WIDTH:.1f} A')
print(f'Fit range with Q cutoff: {r_fit[0]:.1f} to {r_fit[-1]:.1f} A')
for q_cut, (fitted, ripple) in cut_results.items():
    print(f'Q cutoff {q_cut:.0f} 1/A: fitted slope {fitted:.3f} 1/A^3')
    print(f'Q cutoff {q_cut:.0f} 1/A: rms ripple {ripple:.3f} 1/A^2')
print('PASS')
```

Running it gives:

```
Mass density: 9.6 g/cm^3
Molar masses Hf, O: 178.49, 15.999 g/mol
Molar mass HfO2: 210.488 g/mol
Avogadro constant: 6.02214e+23 1/mol
Formula units: 2.7466e+22 1/cm^3
Formula units: 0.02747 1/A^3
Atomic density rho0: 0.08240 1/A^3
Slope -4 pi rho0: -1.0354 1/A^3
Slope in nanometres: -1035.4 1/nm^3
G on the line at r = 1 A: -1.0354 1/A^2
Wrong slope from formula units: -0.3451 1/A^3
Packed model: 108 Hf and 216 O atoms
Packed model, box edge: 15.784 A
Packed model, shortest distance: 2.000 A
Fit range: 0.2 to 0.8 A
Numerical peak broadening: 0.2 A
Model slope, strengths atomic numbers (72, 8): -1.0289 1/A^3
Model slope, strengths equal (1, 1): -1.0322 1/A^3
Model slope, strengths oxygen only (0, 1): -1.0306 1/A^3
Finite-box shift, atomic numbers (72, 8): 0.64 %
Finite-box shift, equal (1, 1): 0.31 %
Finite-box shift, oxygen only (0, 1): 0.46 %
Model G at r = 2.0 A (atomic numbers): -0.54 1/A^2
Line at r = 2.0 A: -2.07 1/A^2
Slope ratio, nm to angstrom: 1000.0
Density recovered from equal-strength slope: 9.57 g/cm^3
Slope change for +0.3 g/cm^3: -0.0324 1/A^3
Relative change: 3.1 %
Slope for HfO1.9, same mass density: -1.0086 1/A^3
Relative change: -2.6 %
Slope shift, no data below 0.5 1/A: +0.0264 1/A^3
Relative size: 2.5 %
Assumed thermal peak broadening: 0.1 A
Fit range with Q cutoff: 0.2 to 1.3 A
Q cutoff 12 1/A: fitted slope -1.062 1/A^3
Q cutoff 12 1/A: rms ripple 0.166 1/A^2
Q cutoff 20 1/A: fitted slope -1.028 1/A^3
Q cutoff 20 1/A: rms ripple 0.012 1/A^2
PASS
```
